# Midgap Decay Constant of a Semiconducting Nanotube from Massive Dirac Bands: a numerical check

```python
# Result under test: the midgap amplitude decay constant of a semiconducting
# nanotube is kappa = Delta/(hbar v), Delta = half the gap, v = Dirac velocity.
# Reference: all-atom nearest-neighbour tight binding of zigzag (n,0) tubes,
# with complex Bloch factors found at fixed energy.
# Symbols: t hopping (eV), acc bond length (nm), d diameter (nm),
# b = 3 acc/2 chain period (nm), hv = hbar*velocity (eV nm), kappa in 1/nm.
import numpy as np
from scipy.linalg import eig, expm
from scipy import constants as const

t = 2.7
acc = 0.142
a = np.sqrt(3) * acc
b = 1.5 * acc
period = 3 * acc
hbar_eVs = const.hbar / const.e
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2


def build_tube(n):
    """Hamiltonian blocks within a cell and to the next cell, from distances."""
    cell = np.array([[0, 0], [0, acc], [a / 2, 1.5 * acc], [a / 2, 2.5 * acc]])
    pos = np.vstack([cell + [j * a, 0] for j in range(n)])
    width = n * a
    dx = pos[None, :, 0] - pos[:, None, 0]
    dx = dx - width * np.round(dx / width)
    dy = pos[None, :, 1] - pos[:, None, 1]

    def bonds(shift):
        return (np.abs(np.hypot(dx, dy + shift) - acc) < 1e-6).astype(float)

    inside, forward = bonds(0.0), bonds(period)
    assert np.all(inside.sum(1) + forward.sum(1) + forward.sum(0) == 3)
    return -t * inside, -t * forward


def conduction_edge(h0, h1, k):
    phase = np.exp(1j * k * period)
    levels = np.linalg.eigvalsh(h0 + h1 * phase + h1.T / phase)
    return levels[len(levels) // 2]


def slowest_decay(h0, h1, energy):
    """Solve (h1 lam + h0 - E + h1^T/lam) psi = 0; slowest decaying state."""
    size = len(h0)
    one, zero = np.eye(size), np.zeros((size, size))
    left = np.block([[zero, one], [-h1.T, energy * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    with np.errstate(all="ignore"):
        lam, vec = eig(left, right)
        modulus = np.abs(lam)
    good = np.isfinite(modulus) & (modulus > 1e-3) & (modulus < 1 - 1e-6)
    index = np.argmax(np.where(good, modulus, 0))
    psi = vec[:size, index]
    weight_a = np.sum(np.abs(psi[0::2])**2) / np.sum(np.abs(psi)**2)
    return -np.log(modulus[index]) / period, weight_a


# Sheet: Dirac point, velocity, and distance to the allowed lines of
# semiconducting tubes, chiral ones included
a1 = a * np.array([np.sqrt(3) / 2, 0.5])
a2 = a * np.array([np.sqrt(3) / 2, -0.5])
dirac_point = np.array([0, 4 * np.pi / (3 * a)])


def sheet_energy(k):
    return t * abs(1 + np.exp(-1j * k @ a1) + np.exp(-1j * k @ a2))


hv_F = 1.5 * t * acc
assert sheet_energy(dirac_point) < 1e-12
for angle in (0.0, 0.7, 2.0):
    dq = 1e-5 * np.array([np.cos(angle), np.sin(angle)])
    assert abs(sheet_energy(dirac_point + dq) / 1e-5 / hv_F - 1) < 1e-4
for n in range(4, 16):
    for m in range(0, n + 1):
        if (n - m) % 3:
            chiral = n * a1 + m * a2
            length = np.linalg.norm(chiral)
            lines = 2 * np.pi * np.arange(-40, 41) / length
            miss = np.min(np.abs(dirac_point @ chiral / length - lines))
            assert abs(miss * 3 * (length / np.pi) / 2 - 1) < 1e-10

# Atomistic tubes against the Dirac result
print(f"hopping t = {t:.2f} eV, bond length = {acc:.3f} nm")
print(f"chain period b = {b:.4f} nm")
print(f"hbar v_F = {hv_F:.4f} eV nm")
print(f"v_F = {hv_F * 1e-9 / hbar_eVs:.4e} m/s")
print("Columns: n | d (nm) | gap (eV) | kappa from complex bands (1/nm)")
print(" | Delta/(hbar v_F) | Delta/(hbar v_edge) | 2/(3d), all in 1/nm")
data = {}
for n in (13, 14, 25, 26, 49, 50):
    h0, h1 = build_tube(n)
    d = n * a / np.pi
    delta = conduction_edge(h0, h1, 0.0)
    dk = 0.002
    curvature = 2 * (conduction_edge(h0, h1, dk) - delta) / dk**2
    hv_edge = np.sqrt(delta * curvature)
    kappa, weight_a = slowest_decay(h0, h1, 0.0)
    ratios = 2 * np.abs(np.cos(np.pi * np.arange(n) / n))
    c = ratios[np.argmin(np.abs(ratios - 1))]
    assert abs(delta / (t * abs(1 - c)) - 1) < 1e-8
    assert abs(kappa * b / abs(np.log(c)) - 1) < 1e-6
    assert abs(hv_edge / (hv_F * np.sqrt(c)) - 1) < 5e-5
    excess = delta / hv_edge / kappa - 1
    assert abs(excess - (kappa * b)**2 / 24) < 5e-5
    assert max(weight_a, 1 - weight_a) > 1 - 1e-8
    data[n] = dict(h0=h0, h1=h1, d=d, delta=delta, curv=curvature,
                   hv=hv_edge, kappa=kappa, wa=weight_a, c=c, excess=excess)
    print(f"{n:3d} | {d:.4f} | {2*delta:.4f} | {kappa:.4f} | "
          f"{delta/hv_F:.4f} | {delta/hv_edge:.4f} | {2/(3*d):.4f}")

# First-order diameter correction within the nearest-neighbour model, which
# leaves out curvature; its sign is opposite for the two families
limit = 2 * np.pi / (3 * np.sqrt(3))
print(f"predicted limit of n*|relative deviation from 2/(3d)| = {limit:.4f}")
for n, sign in ((49, -1), (50, 1)):
    scaled = n * (data[n]["kappa"] * 1.5 * data[n]["d"] - 1)
    assert abs(scaled - sign * limit) < 0.04
    print(f"n = {n}: n*(kappa*3d/2 - 1) = {scaled:.4f}")

# Details of the (13,0) example
tube = data[13]
delta, hv, kappa = tube["delta"], tube["hv"], tube["kappa"]
mass = hbar2_over_m / tube["curv"]
kappa_parabolic = np.sqrt(2 * mass * delta / hbar2_over_m)
assert abs(kappa_parabolic / kappa / np.sqrt(2) - 1) < 2e-3
print("Example: (13,0) tube")
print(f"half gap Delta = {delta:.4f} eV, hopping ratio c = {tube['c']:.4f}")
print(f"edge mass = {mass:.4f} electron masses")
print(f"hbar v_edge = {hv:.4f} eV nm")
print(f"v_edge = {hv * 1e-9 / hbar_eVs:.4e} m/s")
print(f"midgap kappa = {kappa:.4f} 1/nm = {kappa*1e7:.3e} 1/cm")
print(f"amplitude decay length = {1/kappa:.3f} nm")
print(f"probability decay length = {0.5/kappa:.3f} nm")
print(f"relative excess of Delta/(hbar v_edge) = {tube['excess']:.2e}")
print(f"single parabolic band estimate = {kappa_parabolic:.4f} 1/nm")
larger_weight = max(tube["wa"], 1 - tube["wa"])
print(f"midgap weight on one sublattice = {larger_weight:.6f}")

# Energy dependence: complex bands and first-order Dirac equation
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
for fraction in (0.0, 0.5, 0.8):
    energy = fraction * delta
    kappa_dirac = np.sqrt(delta**2 - energy**2) / hv
    kappa_atoms = slowest_decay(tube["h0"], tube["h1"], energy)[0]
    generator = 1j * sy @ (energy * np.eye(2) - delta * sx) / hv
    rate = np.max(np.linalg.eigvals(generator).real)
    assert abs(rate / kappa_dirac - 1) < 1e-10
    assert abs(kappa_atoms / kappa_dirac - 1) < 1e-3
    print(f"E/Delta = {fraction:.1f}: kappa complex bands {kappa_atoms:.4f}, "
          f"Dirac {kappa_dirac:.4f} 1/nm")


def chain_transmission(cells, c, coupling=1.0, shift=0.0):
    """Midgap Green-function transmission of an alternating chain."""
    size = 2 * cells
    hops = np.array([-t if j % 2 == 0 else -c * t for j in range(size - 1)])
    ham = (np.diag(hops, 1) + np.diag(hops, -1)).astype(complex)
    sigma_left = coupling * (-1j + shift) * c**2 * t
    sigma_right = coupling * (-1j + shift) * t
    ham[0, 0] += sigma_left
    ham[-1, -1] += sigma_right
    green = np.linalg.inv(-ham)
    return 4 * sigma_left.imag * sigma_right.imag * abs(green[0, -1])**2


# Transmission through a gapped section between gapless one-mode leads
cells = 47
L = cells * b
T_chain = chain_transmission(cells, tube["c"])
T_formula = 1 / np.cosh(kappa * L)**2
assert abs(T_chain / T_formula - 1) < 1e-5
for test_length in (0.5, 2.0, 5.0):
    transfer = expm(1j * sy @ (-delta * sx) / hv * test_length)
    right_mover = np.array([1, 1j]) / np.sqrt(2)
    left_mover = np.array([1, -1j]) / np.sqrt(2)
    system = np.column_stack([right_mover, -transfer @ left_mover])
    amplitude = np.linalg.solve(system, transfer @ right_mover)[0]
    expected = 1 / np.cosh(delta * test_length / hv)**2
    assert abs(abs(amplitude)**2 / expected - 1) < 1e-8
T_edge = 1 / np.cosh(delta / hv * L)**2
T_fermi = 1 / np.cosh(delta / hv_F * L)**2
T_diameter = 1 / np.cosh(2 * L / (3 * tube["d"]))**2
T_parabolic = 4 * np.exp(-2 * kappa_parabolic * L)
assert abs(T_edge / T_chain - 1) < 0.02
print(f"gapped length L = {L:.3f} nm, kappa*L = {kappa*L:.4f}")
print(f"T per mode, Green function = {T_chain:.4e}")
print(f"T per mode, 1/cosh^2(kappa L) = {T_formula:.4e}")
print(f"T per mode, 4 exp(-2 kappa L) = {4*np.exp(-2*kappa*L):.4e}")
print(f"T with Delta/(hbar v_edge) = {T_edge:.4e}")
print(f"T with Delta/(hbar v_F) = {T_fermi:.4e}")
print(f"T with 2/(3d) = {T_diameter:.4e}")
print(f"4 exp(-2 kappa L) with parabolic kappa = {T_parabolic:.4e}")

# Other contacts: different prefactor, same exponent
for coupling, shift in ((1.0, 0.0), (0.3, 0.5)):
    T_short = chain_transmission(60, tube["c"], coupling, shift)
    T_long = chain_transmission(80, tube["c"], coupling, shift)
    slope = -np.log(T_long / T_short) / (20 * b)
    assert abs(slope / (2 * kappa) - 1) < 1e-3
    prefactor = T_long * np.exp(2 * kappa * 80 * b)
    print(f"contact coupling {coupling:.1f}, shift {shift:.1f}: "
          f"decay of T {slope:.4f} 1/nm, prefactor {prefactor:.3f}")

print("OK")
```

Running it gives:

```
hopping t = 2.70 eV, bond length = 0.142 nm
chain period b = 0.2130 nm
hbar v_F = 0.5751 eV nm
v_F = 8.7373e+05 m/s
Columns: n | d (nm) | gap (eV) | kappa from complex bands (1/nm)
 | Delta/(hbar v_F) | Delta/(hbar v_edge) | 2/(3d), all in 1/nm
 13 | 1.0178 | 0.7351 | 0.5992 | 0.6391 | 0.5996 | 0.6550
 14 | 1.0960 | 0.7141 | 0.6659 | 0.6208 | 0.6664 | 0.6082
 25 | 1.9572 | 0.3869 | 0.3249 | 0.3364 | 0.3250 | 0.3406
 26 | 2.0355 | 0.3810 | 0.3435 | 0.3312 | 0.3436 | 0.3275
 49 | 3.8361 | 0.1986 | 0.1696 | 0.1727 | 0.1696 | 0.1738
 50 | 3.9144 | 0.1971 | 0.1745 | 0.1713 | 0.1745 | 0.1703
predicted limit of n*|relative deviation from 2/(3d)| = 1.2092
n = 49: n*(kappa*3d/2 - 1) = -1.1803
n = 50: n*(kappa*3d/2 - 1) = 1.2394
Example: (13,0) tube
half gap Delta = 0.3675 eV, hopping ratio c = 1.1361
edge mass = 0.0745 electron masses
hbar v_edge = 0.6130 eV nm
v_edge = 9.3130e+05 m/s
midgap kappa = 0.5992 1/nm = 5.992e+06 1/cm
amplitude decay length = 1.669 nm
probability decay length = 0.834 nm
relative excess of Delta/(hbar v_edge) = 6.80e-04
single parabolic band estimate = 0.8480 1/nm
midgap weight on one sublattice = 1.000000
E/Delta = 0.0: kappa complex bands 0.5992, Dirac 0.5996 1/nm
E/Delta = 0.5: kappa complex bands 0.5190, Dirac 0.5193 1/nm
E/Delta = 0.8: kappa complex bands 0.3597, Dirac 0.3598 1/nm
gapped length L = 10.011 nm, kappa*L = 5.9985
T per mode, Green function = 2.4651e-05
T per mode, 1/cosh^2(kappa L) = 2.4651e-05
T per mode, 4 exp(-2 kappa L) = 2.4652e-05
T with Delta/(hbar v_edge) = 2.4451e-05
T with Delta/(hbar v_F) = 1.1085e-05
T with 2/(3d) = 8.0578e-06
4 exp(-2 kappa L) with parabolic kappa = 1.6931e-07
contact coupling 1.0, shift 0.0: decay of T 1.1984 1/nm, prefactor 4.000
contact coupling 0.3, shift 0.5: decay of T 1.1984 1/nm, prefactor 28.444
OK
```
